**Transit-time response of a planar photodiode**

A charge sheet q that crosses a layer of thickness d at constant velocity v gives a terminal current qv/d during the transit time τ = d/v. The normalized response is H(f) = exp(−iπfτ) sin(πfτ)/(πfτ), and the electrical power is halved at f = 0.443 v/d. This holds for constant terminal voltage, uniform permittivity and pair creation at one face. The program asserts the sheet current against finite-difference Poisson solutions with several biases and fixed-charge profiles. It also asserts the complex response and the bandwidth against Poisson solutions for a modulated carrier stream. Explicit sums over birth positions and times test the cases of midplane and uniform pair creation. For d = 500 nm and v = 5 × 10⁴ m/s the output gives a bandwidth of 44.3 GHz for creation at one face, 88.6 GHz at the midplane and 55.3 GHz for uniform creation, the last two with equal carrier speeds.

## Numerical verification

```python
"""Transit-time response of a planar photodiode.

Result under test: a charge sheet q crossing the full thickness d at constant
velocity v gives the terminal current q*v/d during tau = d/v, hence
  H(f) = exp(-i*pi*f*tau) * sin(pi*f*tau)/(pi*f*tau),
and |H|^2 = 1/2 at f = 0.443*v/d.
Conditions: constant terminal voltage, uniform permittivity, birth at one face.
Tests use scaled units d = v = permittivity = area = 1, so that tau = 1 and
the scaled frequency is f*tau. Phasors vary as exp(+i*omega*t).
"""
import numpy as np
from scipy.constants import elementary_charge
from scipy.linalg import solve_banded
from scipy.optimize import brentq

CELLS = 1000
STEP = 1.0 / CELLS
nodes = np.linspace(0.0, 1.0, CELLS + 1)
midpoints = 0.5 * (nodes[1:] + nodes[:-1])


def field_from_poisson(density, left_bias=0.0):
    """Field at cell midpoints; potential is left_bias at 0 and zero at 1."""
    size = CELLS - 1
    bands = np.zeros((3, size))
    bands[0, 1:] = -1.0
    bands[1, :] = 2.0
    bands[2, :-1] = -1.0
    source = STEP**2 * density[1:-1]
    source[0] += left_bias
    inner = solve_banded((1, 1), bands, source)
    potential = np.concatenate(([left_bias], inner, [0.0]))
    return -np.diff(potential) / STEP


def collecting_field(sheet_position, background, bias):
    """Field at the collecting electrode with a unit sheet in the layer."""
    density = background.copy()
    cell = int(sheet_position / STEP)
    fraction = sheet_position / STEP - cell
    density[cell] += (1.0 - fraction) / STEP
    density[cell + 1] += fraction / STEP
    return field_from_poisson(density, bias)[-1]


def stream_current(f):
    """Total current phasor at every midpoint for a modulated unit stream."""
    omega = 2.0 * np.pi * f
    field = field_from_poisson(np.exp(-1j * omega * nodes))
    return np.exp(-1j * omega * midpoints) + 1j * omega * field


def sinc_response(f):
    x = np.pi * f
    return np.exp(-1j * x) * np.sin(x) / x


# Terminal current of one sheet, from the change of electrode charge
shift = 0.0103
sheet_currents = []
for bias, doping in ((0.0, 0.0), (4.0, 3.0), (10.0, -5.0)):
    background = doping * (1.0 + np.sin(5.0 * nodes))
    for position in (0.1234, 0.5017, 0.9011):
        change = (collecting_field(position + shift, background, bias)
                  - collecting_field(position, background, bias))
        sheet_currents.append(change / shift)
sheet_currents = np.array(sheet_currents)
assert np.allclose(sheet_currents, 1.0, atol=1e-6)

# Modulated stream: total current is uniform and equals the sinc response
largest_spread = 0.0
largest_error = 0.0
for f in (0.05, 0.2, 0.443, 0.7, 1.0, 1.5, 2.3):
    total = stream_current(f)
    largest_spread = max(largest_spread, np.max(np.abs(total - total.mean())))
    largest_error = max(largest_error, abs(total[-1] - sinc_response(f)))
assert largest_spread < 1e-4  # second-order grid error
assert largest_error < 1e-4

# Half-power root by Newton's method on sin(x) - x/sqrt(2)
newton = [1.4]
for _ in range(4):
    x = newton[-1]
    value = np.sin(x) - x / np.sqrt(2.0)
    newton.append(x - value / (np.cos(x) - 1.0 / np.sqrt(2.0)))
x_half_power = newton[-1]
coefficient = x_half_power / np.pi
field_coefficient = brentq(
    lambda f: abs(stream_current(f)[-1])**2 - 0.5, 0.2, 0.8)
assert abs(coefficient - field_coefficient) < 1e-5
assert abs(coefficient - 0.443) < 5e-4

# The half-power crossing is the only one
x_main = np.linspace(1e-3, np.pi, 4000)
assert np.all(np.diff(np.sin(x_main) / x_main) < 0.0)
x_side = np.linspace(np.pi, 60.0, 60000)
side_lobe = np.max(np.abs(np.sin(x_side) / x_side))
assert side_lobe < 1.0 / np.pi

# Other convention: current amplitude halved
x_half_current = brentq(lambda x: np.sin(x) / x - 0.5, 1.0, 3.0)
half_current_coefficient = x_half_current / np.pi
field_half_current = brentq(
    lambda f: abs(stream_current(f)[-1]) - 0.5, 0.2, 0.9)
assert abs(half_current_coefficient - field_half_current) < 1e-5

# Pairs born inside the layer, both carriers having speed 1
times = (np.arange(2000) + 0.5) / 2000


def pair_waveform(births):
    """Mean current: one carrier travels u, its partner travels 1 - u."""
    u = np.atleast_1d(births)[:, None]
    return ((times < u).astype(float) + (times < 1.0 - u)).mean(axis=0)


def waveform_bandwidth(current):
    def excess(f):
        phase = np.exp(-2j * np.pi * f * times)
        return abs(np.mean(current * phase))**2 - 0.5
    return brentq(excess, 0.1, 1.2)


def uniform_power(f):
    a = 2.0 * np.pi * f
    return 4.0 * (2.0 - 2.0 * np.cos(a) + a**2 - 2.0 * a * np.sin(a)) / a**4


face_coefficient = waveform_bandwidth(pair_waveform(0.0))
middle_coefficient = waveform_bandwidth(pair_waveform(0.5))
uniform_current = pair_waveform((np.arange(1500) + 0.5) / 1500)
uniform_sum_coefficient = waveform_bandwidth(uniform_current)
uniform_coefficient = brentq(lambda f: uniform_power(f) - 0.5, 0.1, 1.2)
assert abs(face_coefficient - coefficient) < 1e-5
assert abs(middle_coefficient - 2.0 * coefficient) < 1e-5
# Counting births and times on grids leaves errors of order 1/1500
assert np.max(np.abs(uniform_current - 2.0 * (1.0 - times))) < 2e-3
assert abs(uniform_sum_coefficient - uniform_coefficient) < 2e-3

# Worked example in SI units
thickness = 500e-9
velocity = 5.0e4
carriers = 1.0e4
transit_time = thickness / velocity
charge = carriers * elementary_charge
current = charge * velocity / thickness
rate = velocity / thickness
bandwidth = coefficient * rate

print("MODEL PHOTODIODE")
print(f"thickness d = {thickness*1e9:.1f} nm")
print(f"velocity v = {velocity:.3e} m/s")
print(f"elementary charges in sheet = {carriers:.0f}")
print(f"transit time tau = {transit_time*1e12:.3f} ps")
print(f"mean delay tau/2 = {transit_time*5e11:.3f} ps")
print(f"sheet charge q = {charge*1e15:.4f} fC")
print(f"terminal current q*v/d = {current*1e6:.2f} uA")
print(f"v/d = first zero of response = {rate/1e9:.2f} GHz")
print("HALF-POWER ROOT of sin(x) = x/sqrt(2)")
for count, x in enumerate(newton[:4]):
    print(f"Newton iterate {count}: x = {x:.8f}")
print(f"coefficient x/pi = {coefficient:.6f}")
print(f"coefficient from Poisson solution = {field_coefficient:.6f}")
print(f"3 dB bandwidth (power halved) = {bandwidth/1e9:.3f} GHz")
print(f"largest |sin(x)/x| beyond pi = {side_lobe:.4f}")
print("RESPONSE |H|: formula, Poisson solution, power level")
for frequency in (10e9, 20e9, 40e9, bandwidth, 60e9, 80e9):
    scaled = frequency * transit_time
    formula = abs(sinc_response(scaled))
    solved = abs(stream_current(scaled)[-1])
    level = 20.0 * np.log10(formula)
    print(f"f = {frequency/1e9:.3f} GHz: {formula:.5f}, "
          f"{solved:.5f}, {level:.3f} dB")
print("OTHER CONVENTION: current amplitude halved")
print(f"root of sin(x)/x = 1/2: x = {x_half_current:.6f}")
print(f"coefficient = {half_current_coefficient:.6f}")
print(f"bandwidth = {half_current_coefficient*rate/1e9:.3f} GHz")
print("OTHER BIRTH POSITIONS: equal speeds, power halved")
print(f"midplane coefficient = {middle_coefficient:.5f}")
print(f"midplane bandwidth = {middle_coefficient*rate/1e9:.2f} GHz")
print(f"uniform coefficient, formula = {uniform_coefficient:.5f}")
print(f"uniform coefficient, sum = {uniform_sum_coefficient:.5f}")
print(f"uniform bandwidth = {uniform_coefficient*rate/1e9:.2f} GHz")
print("CHECKS in scaled units")
print(f"largest sheet-current error = "
      f"{np.max(np.abs(sheet_currents-1.0)):.1e}")
print(f"largest spread of total current = {largest_spread:.1e}")
print(f"largest complex response error = {largest_error:.1e}")
print("tests ok")
```

Running it gives:

```
MODEL PHOTODIODE
thickness d = 500.0 nm
velocity v = 5.000e+04 m/s
elementary charges in sheet = 10000
transit time tau = 10.000 ps
mean delay tau/2 = 5.000 ps
sheet charge q = 1.6022 fC
terminal current q*v/d = 160.22 uA
v/d = first zero of response = 100.00 GHz
HALF-POWER ROOT of sin(x) = x/sqrt(2)
Newton iterate 0: x = 1.40000000
Newton iterate 1: x = 1.39162273
Newton iterate 2: x = 1.39155738
Newton iterate 3: x = 1.39155738
coefficient x/pi = 0.442946
coefficient from Poisson solution = 0.442947
3 dB bandwidth (power halved) = 44.295 GHz
largest |sin(x)/x| beyond pi = 0.2172
RESPONSE |H|: formula, Poisson solution, power level
f = 10.000 GHz: 0.98363, 0.98363, -0.143 dB
f = 20.000 GHz: 0.93549, 0.93549, -0.579 dB
f = 40.000 GHz: 0.75683, 0.75683, -2.420 dB
f = 44.295 GHz: 0.70711, 0.70711, -3.010 dB
f = 60.000 GHz: 0.50455, 0.50455, -5.942 dB
f = 80.000 GHz: 0.23387, 0.23387, -12.620 dB
OTHER CONVENTION: current amplitude halved
root of sin(x)/x = 1/2: x = 1.895494
coefficient = 0.603355
bandwidth = 60.335 GHz
OTHER BIRTH POSITIONS: equal speeds, power halved
midplane coefficient = 0.88589
midplane bandwidth = 88.59 GHz
uniform coefficient, formula = 0.55333
uniform coefficient, sum = 0.55333
uniform bandwidth = 55.33 GHz
CHECKS in scaled units
largest sheet-current error = 1.6e-12
largest spread of total current = 9.7e-06
largest complex response error = 7.7e-06
tests ok
```
